**Collapse of the adiabatic singlet σu excitation of stretched H2**

In a basis of two hydrogen 1s functions $a,b$ with overlap $S$, the singlet $g\to u$ response obeys $(\hbar\omega)^2=(A-B)(A+B)=\Delta\varepsilon(\Delta\varepsilon+4K)$, where $\Delta\varepsilon=2(SF_{aa}-F_{ab})/(1-S^2)$ is the gap of the local Kohn–Sham operator $F$ and $K=(gu|f_H+f_{xc}|gu)$. The exact ionic state lies at $\hbar\Omega=K_H+\sqrt{\Delta^2+K_H^2}+\delta J\to U-V$, with $K_H=(gu|gu)$, $U=(aa|aa)$, $V=(aa|bb)$, $\Delta$ half the $u^2$–$g^2$ determinant gap and $\delta J=J_{gu}-(J_{gg}+J_{uu})/2$. The program asserts closed-form 1s integrals against Gaussian-expansion integrals, $A\pm B$ against finite-difference energy curvatures for exact exchange, LDA, PBE and PBE0, the frequencies against real-time propagation at 400 pm (LDA and Hartree–Fock), and the asymptotic gap and LDA kernel limits. It also asserts $\hbar\Omega$, the transition amplitude, the static response and the frequency-dependent kernel against full configuration interaction, and the two-orbital upper bound against the full TDLDA matrix in aug-cc-pVDZ. At 400 pm the output shows $\hbar\omega=0.299$ aJ (LDA) and 0.274 aJ (exact exchange) against the exact 2.149 aJ, and a static kernel of 33.5 aJ needed to place the pole. In aug-cc-pVDZ, TDLDA gives 0.274 aJ against 1.475 aJ from full CI, and at 2000 pm the full-CI state matches the atomic excitation of 1.6457 aJ in that basis.

## Check in Python

```python
# Stretched H2, minimal basis of hydrogen 1s functions a,b (overlap S), orbitals g,u.
# Result under test: adiabatic singlet response (hbar w)^2=(A-B)(A+B)=gap*(gap+4K),
# gap=2(S Faa-Fab)/(1-S^2)->0, K=(gu|fH+fxc|gu) finite, so w->0, while the exact
# ionic state has hbar Omega=KH+sqrt(D^2+KH^2)+dJ -> U-V. U=(aa|aa), V=(aa|bb),
# KH=(gu|gu), D=half the u^2-g^2 determinant gap, dJ=Jgu-(Jgg+Juu)/2, cx=exact-exchange
# fraction, M2=|<0|n_a-n_b|1>|^2. Internally hartree/bohr; printed in SI.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.integrate import solve_ivp
from pyscf import gto, dft, scf, fci, ao2mo, tdscf  # tdscf registers gen_response
from pyscf.dft import libxc, numint
scf.hf.MUTE_CHKFILE = True
Eh = sc.physical_constants['Hartree energy'][0]
a0 = sc.physical_constants['Bohr radius'][0]
aJ, eV, pm = Eh*1e18, Eh/sc.e, 1e-12/a0
LDA = 'lda,vwn'
ni = numint.NumInt()
# exp(-r) as a trapezoid sum of its Gaussian integral transform
s = np.exp(np.arange(-4.5, 8.2, 0.45))
coef = s**-1.25*np.exp(-0.25/s)
BAS = {'H': [[0]+[[float(x), float(c)] for x, c in zip(s, coef)]]}
def close(x, y, rel): assert abs(x-y) <= rel*abs(y), (x, y, rel)
def geom(R): return [['H', (0, 0, -R/2)], ['H', (0, 0, R/2)]]

def realtime(hmo, emo, cx, mog, w, tend):
    def fock(c):
        D = 2*np.outer(c, c.conj())
        F = hmo+np.einsum('ijkl,kl->ij', emo, D.real)-0.5*cx*np.einsum('ijkl,jk->il', emo, D)
        if mog is not None:
            v = libxc.eval_xc(LDA, 2*abs(mog@c)**2, spin=0, deriv=1)[1][0]
            F = F+mog.T@(mog*(w*v)[:, None])
        return F
    e0 = fock(np.array([1, 0j]))[0, 0].real
    def rhs(t, y):
        c = y[:2]+1j*y[2:]
        d = -1j*(fock(c)@c-e0*c)
        return np.r_[d.real, d.imag]
    ev = lambda t, y: y[0]*y[1]+y[2]*y[3]
    k = 1e-4
    t = solve_ivp(rhs, (0, tend), [np.cos(k), np.sin(k), 0, 0], method='DOP853',
                  rtol=1e-10, atol=1e-13, max_step=tend/20, events=ev).t_events[0]
    assert len(t) >= 2
    return np.pi/(t[1]-t[0])

def minimal(Rpm, rt=False):
    R = Rpm*pm; x = np.exp(-R); o = {'R': R}
    mol = gto.M(atom=geom(R), unit='Bohr', basis=BAS, verbose=0)
    Sm = mol.intor('int1e_ovlp'); h = mol.intor('int1e_kin')+mol.intor('int1e_nuc')
    eri = ao2mo.restore(1, mol.intor('int2e', aosym='s8'), 2)
    S = Sm[0, 1]; U = eri[0, 0, 0, 0]; V = eri[0, 0, 1, 1]
    close(S, x*(1+R+R*R/3), 1e-4); close(U, 5/8, 1e-5)
    close(V, 1/R-x*x*(1/R+11/8+3*R/4+R*R/6), 1e-4)
    close(h[0, 0], -0.5-1/R+x*x*(1+1/R), 2e-5)
    close(h[0, 1], -x*(1+R+R*R/3)/2-x*(1+R), 1e-4)
    close(eri[0, 0, 0, 1], x*(R+1/8+5/(16*R))-x**3*(1/8+5/(16*R)), 1e-4)
    C = np.array([[1, 1], [1, -1.]])/np.sqrt([2*(1+S), 2*(1-S)])
    g, u = C[:, 0], C[:, 1]
    tr = lambda X: np.einsum('ijkl,ip,jq,kr,ls->pqrs', eri, X, X, X, X, optimize=True)
    emo = tr(C); hmo = C.T@h@C
    KH, Jgu, Jgg, Juu = emo[0, 1, 0, 1], emo[0, 0, 1, 1], emo[0, 0, 0, 0], emo[1, 1, 1, 1]
    close(KH, (U-V)/(2*(1-S*S)), 1e-10)
    z = abs(g@mol.intor('int1e_r')[2]@u); close(z, R/(2*np.sqrt(1-S*S)), 1e-8)
    grids = dft.gen_grid.Grids(mol); grids.level = 3; grids.build()
    w = grids.weights; mog = numint.eval_ao(mol, grids.coords)@C
    close(w@mog[:, 1]**2, 1.0, 1e-4)
    n = 2*mog[:, 0]**2; f = libxc.eval_xc(LDA, n, spin=0, deriv=2)[2][0]
    Kxc = w@((mog[:, 0]*mog[:, 1])**2*f); bound = 0.5*np.max(abs(n*f))
    assert abs(Kxc) <= bound and KH+Kxc > 0
    D0 = 2*np.outer(g, g)
    J = np.einsum('ijkl,kl->ij', eri, D0); Kx = np.einsum('ijkl,jk->il', eri, D0)
    for name, xc, cx in (('EXX', None, 1.), ('LDA', LDA, 0.), ('PBE', 'pbe', 0.), ('PBE0', 'pbe0', .25)):
        def energy(c):
            D = 2*np.outer(c, c.conj()); Dr = np.ascontiguousarray(D.real)
            E = np.sum(h*Dr)+0.5*np.einsum('ijkl,ij,kl', eri, Dr, Dr)
            E -= 0.25*cx*np.einsum('ijkl,jk,li', eri, D, D).real
            return E+(ni.nr_rks(mol, grids, xc, Dr)[1] if xc else 0)
        vxc = ni.nr_rks(mol, grids, xc, D0)[2] if xc else 0*h
        F = h+J-0.5*cx*Kx+vxc; Fl = h+(1-cx/2)*J+vxc
        e = eigh(F, Sm)[0]; orbgap = e[1]-e[0]
        close(2*(S*F[0, 0]-F[0, 1])/(1-S*S), orbgap, 1e-7)
        AmB = 2*(S*Fl[0, 0]-Fl[0, 1])/(1-S*S)
        close(orbgap-cx*(Jgu-KH), AmB, 1e-7)
        if name == 'EXX': ApB = AmB+2*KH
        else:
            mf = dft.RKS(mol, xc=xc); mf.grids = grids; mf._eri = eri
            vr = mf.gen_response(C, np.array([2., 0]), singlet=None, hermi=1)
            ApB = orbgap+u@vr((2*(np.outer(g, u)+np.outer(u, g)))[None])[0]@g
            if name == 'LDA':
                close(AmB+4*(KH+Kxc), ApB, 1e-6); ApB = AmB+4*(KH+Kxc)
        k = 2e-3; E0 = energy(g+0j)
        close((energy(np.cos(k)*g+np.sin(k)*u+0j)-E0)/(2*k*k), ApB, 1e-4)
        close((energy(np.cos(k)*g+1j*np.sin(k)*u)-E0)/(2*k*k), AmB, 1e-4)
        o[name] = dict(orb=orbgap, m=AmB, p=ApB, w=np.sqrt(AmB*ApB), tda=(AmB+ApB)/2)
        if rt and name in ('EXX', 'LDA'):
            wr = realtime(hmo, emo, cx, mog if xc else None, w, 0.9*2*np.pi/o[name]['w'])
            close(wr, o[name]['w'], 1e-5); o[name]['rt'] = wr
    # full CI in Loewdin atomic orbitals versus closed forms
    sv, su = np.linalg.eigh(Sm); L = su@np.diag(sv**-0.5)@su.T
    h2 = fci.direct_spin1.absorb_h1e(L@h@L, tr(L), 2, (1, 1), 0.5)
    H = np.array([fci.direct_spin1.contract_2e(h2, v.reshape(2, 2), 2, (1, 1)).ravel() for v in np.eye(4)])
    E, X = np.linalg.eigh(H); A = np.diag([2., 0, 0, -2])
    ov = abs(np.array([1, 0, 0, -1])@X)/np.sqrt(2); iu = np.argmax(ov); close(ov[iu], 1, 1e-8)
    gx = o['EXX']['m']; dJ = Jgu-(Jgg+Juu)/2; Dl = gx-dJ; rt2 = np.hypot(Dl, KH)
    Om = KH+rt2+dJ; M2 = 2*(1-KH/rt2); wu = (1-Dl/rt2)/2
    close(Om, E[iu]-E[0], 1e-9); close(M2, (X[:, 0]@A@X[:, iu])**2, 1e-6)
    close(wu, (np.array([1, -1, -1, 1])@X[:, 0]/2)**2, 1e-8)
    vg = np.ones(4)/2; close(gx+KH, E[iu]-vg@H@vg, 1e-9); close(o['EXX']['tda'], gx+KH, 1e-9)
    lam = 1e-3; close(2*(np.linalg.eigvalsh(H+lam*A)[0]-E[0])/lam**2, -2*M2/Om, 1e-3)
    Kw = lambda q: (q*q-gx*gx)/(4*gx)-(q*q-Om*Om)/(2*Om*M2)
    for q in (0.1, 0.3):
        b = A@X[:, 0]
        chi = sum(b@np.linalg.solve((t+E[0])*np.eye(4)-H, b) for t in (q, -q))
        close(Kw(q), (q*q-gx*gx)/(4*gx)-1/chi, 1e-6)
    o.update(S=S, U=U, V=V, KH=KH, Kxc=Kxc, bound=bound, dJ=dJ, D=Dl, Om=Om, M2=M2, wu=wu, z=z,
             low=vg@H@vg-E[0], K0=Kw(0.), Ks=Kw(Om), asym=x*(5*R*R/24+7*R/24+11/8-13/(8*R)))
    return o

Rs = (100, 200, 300, 400, 500)
res = {r: minimal(r, rt=(r == 400)) for r in Rs}
for r in (400, 500): close(res[r]['asym'], res[r]['EXX']['m'], 2*res[r]['S'])
for nm in ('EXX', 'LDA', 'PBE', 'PBE0'):
    ws = [res[r][nm]['w'] for r in Rs]
    assert all(np.diff(ws) < 0) and ws[-1] < 0.1*res[500]['Om']
    close(res[500][nm]['p'], res[400][nm]['p'], 0.15)        # stiffness stays finite
    assert res[500][nm]['m'] < 0.35*res[400][nm]['m']        # A-B collapses
far = res[500]
assert abs(far['Om']-(5/8-1/far['R'])) < 1e-4
close(far['EXX']['orb'], 1/far['R'], 0.05); close(far['low'], far['KH'], 0.02)
assert far['Ks'] > 3*res[400]['Ks']
t, wt = np.polynomial.legendre.leggauss(200); rr = 10*(t+1); na = np.exp(-2*rr)/np.pi
klim = lambda xc: 0.5*np.sum(10*wt*4*np.pi*rr**2*na**2*libxc.eval_xc(xc, na, spin=0, deriv=2)[2][0])
Kx_inf = -9/128*3**(1/3)*np.pi**(-2/3)
close(klim('lda,'), Kx_inf, 1e-6); close(far['Kxc'], klim(LDA), 2*far['S'])

def big(Rpm, tddft=True):
    mol = gto.M(atom=geom(Rpm*pm), unit='Bohr', basis='aug-cc-pvdz', symmetry='D2h', verbose=0)
    Sm = mol.intor('int1e_ovlp'); h = mol.intor('int1e_kin')+mol.intor('int1e_nuc'); eri = mol.intor('int2e')
    Cs, ids = [], []
    for i, B in zip(mol.irrep_id, mol.symm_orb):
        Cs.append(B@eigh(B.T@h@B, B.T@Sm@B)[1]); ids += [i]*B.shape[1]
    C = np.hstack(Cs); ids = np.array(ids); N = len(ids); I = np.eye(N); hm = C.T@h@C
    idu = [i for i in set(ids) if i != 0 and sum(ids == i) == sum(ids == 0)][0]
    em = np.einsum('ijkl,ip,jq,kr,ls->prqs', eri, C, C, C, C, optimize=True).reshape(N*N, N*N)
    P = np.einsum('ps,qr->pqrs', I, I).reshape(N*N, N*N)
    H = np.kron(hm, I)+np.kron(I, hm)+em+5*(np.eye(N*N)-P)   # penalty removes triplets
    sym = (ids[:, None] ^ ids[None, :]).ravel()
    low = lambda k: np.linalg.eigvalsh(H[np.ix_(sym == k, sym == k)])[0]
    Om = low(idu)-low(0)
    if not tddft: return Om
    mf = dft.RKS(mol, xc=LDA); mf.irrep_nelec = {'Ag': 2}; mf.conv_tol = 1e-10; mf.kernel()
    assert mf.converged
    oc = mf.mo_occ > 0; g = np.asarray(mf.mo_coeff)[:, oc][:, 0]; Cv = np.asarray(mf.mo_coeff)[:, ~oc]
    d = mf.mo_energy[~oc]-mf.mo_energy[oc][0]; l = np.argmin(d); assert d[l] > 0
    dm = np.array([2*(np.outer(g, v)+np.outer(v, g)) for v in Cv.T])
    ApB = np.diag(d)+np.einsum('mi,jmn,n->ij', Cv, mf.gen_response(singlet=None, hermi=1)(dm), g)
    w2, Y = np.linalg.eigh(np.sqrt(d)[:, None]*ApB*np.sqrt(d)[None, :])
    ao = numint.eval_ao(mol, mf.grids.coords); gg, uu = ao@g, ao@Cv[:, l]
    K = np.einsum('ijkl,i,j,k,l', eri, g, Cv[:, l], g, Cv[:, l], optimize=True)
    K += mf.grids.weights@((gg*uu)**2*libxc.eval_xc(LDA, 2*gg**2, spin=0, deriv=2)[2][0])
    ub = np.sqrt(d[l]*(d[l]+4*K)); w = np.sqrt(w2[0])
    assert Y[l, 0]**2 > 0.9 and w <= ub and Om > 0.25 and Om > 4*ub
    return d[l], K, ub, w, Om
bg = {r: big(r) for r in (400, 500)}
assert bg[500][2] < 0.7*bg[400][2]
at = gto.M(atom='H 0 0 0', basis='aug-cc-pvdz', spin=1, verbose=0)
ea = eigh(at.intor('int1e_kin')+at.intor('int1e_nuc'), at.intor('int1e_ovlp'))[0]
Ominf = big(2000, False); assert abs(Ominf-(ea[1]-ea[0])) < 1e-3

p = lambda lab, v: print(f"{lab} = {v*aJ:.5g} aJ")
pe = lambda lab, v: print(f"{lab} = {v*aJ:.5g} aJ = {v*eV:.4f} eV")
print(f"a0 = {a0*1e12:.5f} pm; E_h = {aJ:.6f} aJ")
print("scan A: R/pm, S, then A-B in aJ for EXX, LDA, PBE, PBE0")
for r in Rs: print(r, f"{res[r]['S']:.5g}", *[f"{res[r][k]['m']*aJ:.5g}" for k in ('EXX', 'LDA', 'PBE', 'PBE0')])
print("scan B: R/pm, then in aJ: K_H, K_xc(LDA), HF orbital gap, K*")
for r in Rs: print(r, *[f"{v*aJ:.5g}" for v in (res[r]['KH'], res[r]['Kxc'], res[r]['EXX']['orb'], res[r]['Ks'])])
print("scan C: R/pm, hbar*w in aJ: EXX, LDA, PBE, PBE0, exact; weight u^2")
for r in Rs: print(r, *[f"{res[r][k]['w']*aJ:.4f}" for k in ('EXX', 'LDA', 'PBE', 'PBE0')], f"{res[r]['Om']*aJ:.4f} {res[r]['wu']:.4f}")
o = res[400]
print(f"R = 400 pm: rho = {o['R']:.5f}, S = {o['S']:.6f}")
p("U", o['U']); p("V", o['V']); p("e^2/(4 pi eps0 R)", 1/o['R']); p("K_H", o['KH'])
p("K_xc LDA", o['Kxc']); p("bound max|n f_xc|/2", o['bound'])
p("K_xc LDA limit", klim(LDA)); p("K_x LDA limit", Kx_inf)
p("gap EXX", o['EXX']['m']); p("gap EXX asymptotic form", o['asym']); p("gap LDA", o['LDA']['m'])
p("A+B EXX", o['EXX']['p']); p("A+B LDA", o['LDA']['p']); p("PBE0 orbital gap", o['PBE0']['orb'])
pe("hbar w EXX", o['EXX']['w']); p("hbar w TDHF real time", o['EXX']['rt'])
pe("hbar w LDA", o['LDA']['w']); p("hbar w LDA real time", o['LDA']['rt'])
p("TDA EXX", o['EXX']['tda']); p("TDA LDA", o['LDA']['tda'])
p("Delta", o['D']); p("delta J", o['dJ']); p("ground-state lowering by u^2", o['low'])
pe("hbar Omega exact", o['Om']); p("(5/8)E_h - e^2/(4 pi eps0 R)", 5/8-1/o['R'])
print(f"M^2 = {o['M2']:.5g}; hbar Omega M^2/(2 gap EXX) = {o['Om']*o['M2']/(2*o['EXX']['m']):.5g}")
p("K(w=0), EXX gap", o['K0']); p("K* = K(Omega), EXX gap", o['Ks'])
print(f"z_gu = {o['z']/pm:.3f} pm; f exact = {2/3*o['Om']*o['M2']*o['z']**2:.5g}; f static kernel = {4/3*o['EXX']['m']*o['z']**2:.5g}")
print("aug-cc-pVDZ: R/pm, in aJ: LDA gap, K, bound, TDLDA, FCI")
for r in bg: print(r, *[f"{v*aJ:.5g}" for v in bg[r]])
pe("aug-cc-pVDZ 400 pm TDLDA", bg[400][3]); pe("aug-cc-pVDZ 400 pm FCI", bg[400][4])
p("aug-cc-pVDZ FCI 2000 pm", Ominf); p("H atom first excitation, same basis", ea[1]-ea[0])
pe("(3/8)E_h", 3/8)
print("ALL CHECKS PASSED")
```

Printed output:

```
a0 = 52.91772 pm; E_h = 4.359745 aJ
scan A: R/pm, S, then A-B in aJ for EXX, LDA, PBE, PBE0
100 0.61655 1.8241 1.7534 1.7351 1.7636
200 0.21787 0.50395 0.43698 0.42002 0.44405
300 0.059981 0.13936 0.1112 0.10408 0.11299
400 0.014394 0.034457 0.026034 0.024388 0.026639
500 0.0031683 0.0077341 0.0056404 0.0053707 0.0058648
scan B: R/pm, then in aJ: K_H, K_xc(LDA), HF orbital gap, K*
100 0.65151 -0.24605 3.4684 0.45925
200 0.83298 -0.23105 1.6018 1.4727
300 0.98173 -0.22493 0.90465 6.9303
400 1.0743 -0.22242 0.61103 33.493
500 1.1317 -0.2216 0.46914 165.6
scan C: R/pm, hbar*w in aJ: EXX, LDA, PBE, PBE0, exact; weight u^2
100 2.3883 2.4327 2.4088 2.4086 2.5842 0.0270
200 1.0457 1.1149 1.0935 1.0871 1.7951 0.2323
300 0.5413 0.5908 0.5735 0.5698 1.9705 0.4281
400 0.2743 0.2990 0.2906 0.2883 2.1488 0.4838
500 0.1325 0.1434 0.1405 0.1392 2.2635 0.4966
R = 400 pm: rho = 7.55890, S = 0.014394
U = 2.7248 aJ
V = 0.57675 aJ
e^2/(4 pi eps0 R) = 0.57677 aJ
K_H = 1.0743 aJ
K_xc LDA = -0.22242 aJ
bound max|n f_xc|/2 = 0.50167 aJ
K_xc LDA limit = -0.2213 aJ
K_x LDA limit = -0.20611 aJ
gap EXX = 0.034457 aJ
gap EXX asymptotic form = 0.03471 aJ
gap LDA = 0.026034 aJ
A+B EXX = 2.183 aJ
A+B LDA = 3.4334 aJ
PBE0 orbital gap = 0.17078 aJ
hbar w EXX = 0.27426 aJ = 1.7118 eV
hbar w TDHF real time = 0.27426 aJ
hbar w LDA = 0.29897 aJ = 1.8660 eV
hbar w LDA real time = 0.29897 aJ
TDA EXX = 1.1087 aJ
TDA LDA = 1.7297 aJ
Delta = 0.034721 aJ
delta J = -0.00026429 aJ
ground-state lowering by u^2 = 1.0401 aJ
hbar Omega exact = 2.1488 aJ = 13.4120 eV
(5/8)E_h - e^2/(4 pi eps0 R) = 2.1481 aJ
M^2 = 0.0010438; hbar Omega M^2/(2 gap EXX) = 0.032548
K(w=0), EXX gap = 1029.3 aJ
K* = K(Omega), EXX gap = 33.493 aJ
z_gu = 200.021 pm; f exact = 0.0049003; f static kernel = 0.15056
aug-cc-pVDZ: R/pm, in aJ: LDA gap, K, bound, TDLDA, FCI
400 0.029109 0.74475 0.29591 0.27379 1.475
500 0.0074345 0.80189 0.1546 0.14205 1.5749
aug-cc-pVDZ 400 pm TDLDA = 0.27379 aJ = 1.7089 eV
aug-cc-pVDZ 400 pm FCI = 1.475 aJ = 9.2060 eV
aug-cc-pVDZ FCI 2000 pm = 1.6457 aJ
H atom first excitation, same basis = 1.6457 aJ
(3/8)E_h = 1.6349 aJ = 10.2043 eV
ALL CHECKS PASSED
```
